\section*{Moir\'e magnification and its doubling by a swapped grating pair}

Two overlaid gratings of slightly different pitch produce coarse fringes that magnify a displacement of one grating relative to the other. This page derives the period and the displacement of these fringes, shows how a second pair with swapped pitches turns them into a reading of the mask-to-wafer misalignment, and evaluates the result for a contact aligner.

\subsection*{Premises and conventions}

\begin{enumerate}
\item \emph{Geometry.} Mask and wafer are flat and in contact. The grating lines run along $y$, and the gratings are treated as unbounded along $x$. The coordinate $x$ is fixed to the camera and measured in the wafer plane, so the magnification of the microscope does not enter. The mask is displaced along $x$ by $u$ and the wafer by $w$, both rigidly and without rotation. The misalignment is $d=u-w$.

\item \emph{Mark.} The two pitches obey $p_1<p_2<2p_1$, and $\delta=p_2-p_1$. The mark consists of two strips that lie side by side in $y$ and are imaged separately. In pair A the mask has pitch $p_1$ and the wafer $p_2$. In pair B the mask has pitch $p_2$ and the wafer $p_1$. At $u=w=0$ all four gratings have a bright line centred on $x=0$.

\item \emph{Optics.} The illumination $I_0$ is uniform, and we use ray optics without diffraction. A grating of pitch $p$ displaced by $s$ multiplies the intensity by $g\bigl((x-s)/p\bigr)$, a factor that includes every passage or reflection of the light at that grating. We first take the sinusoidal profile
\begin{equation}\label{eq:g}
g(t)=\tfrac12\,(1+\cos 2\pi t),
\end{equation}
and afterwards a profile of sharp lines and spaces.

\item \emph{Camera.} The camera is a linear low-pass filter. It passes spatial frequencies (cycles per unit length) of magnitude below $\nu_c$ unchanged and removes the rest, where
\begin{equation}\label{eq:cut}
\frac{1}{p_1}-\frac{1}{p_2}<\nu_c<\frac{1}{p_2}.
\end{equation}
Such a cutoff exists because $p_2<2p_1$.
\end{enumerate}

\subsection*{The fringe period}

By premise 3, the intensity leaving pair A is the product
\begin{equation}\label{eq:prod}
I_A(x)=I_0\,g\!\left(\frac{x-u}{p_1}\right)g\!\left(\frac{x-w}{p_2}\right).
\end{equation}
Write $\theta_1=2\pi(x-u)/p_1$ and $\theta_2=2\pi(x-w)/p_2$. We insert Eq.~\eqref{eq:g}, multiply out, and use $2\cos\theta_1\cos\theta_2=\cos(\theta_1+\theta_2)+\cos(\theta_1-\theta_2)$:
\begin{equation}\label{eq:expand}
\frac{I_A}{I_0}=\frac14+\frac14\cos\theta_1+\frac14\cos\theta_2
+\frac18\cos(\theta_1+\theta_2)+\frac18\cos(\theta_1-\theta_2).
\end{equation}
The four cosines have the frequencies $1/p_1$, $1/p_2$, $1/p_1+1/p_2$ and $1/p_1-1/p_2$. By Eq.~\eqref{eq:cut} the camera removes the first three and keeps the last. The reciprocal of this difference frequency is the fringe period,
\begin{equation}\label{eq:P}
P=\left(\frac{1}{p_1}-\frac{1}{p_2}\right)^{-1}=\frac{p_1p_2}{p_2-p_1}.
\end{equation}

\subsection*{Magnification by one pair}

The phase of the surviving cosine is
\begin{equation}\label{eq:phase}
\theta_1-\theta_2=2\pi\left(\frac{x}{P}-\frac{u}{p_1}+\frac{w}{p_2}\right)
=\frac{2\pi\,(x-X_A)}{P},
\qquad X_A=P\left(\frac{u}{p_1}-\frac{w}{p_2}\right).
\end{equation}
The recorded image is therefore
\begin{equation}\label{eq:image}
\bar I_A(x)=\frac{I_0}{4}\left[1+\frac12\cos\frac{2\pi\,(x-X_A)}{P}\right],
\end{equation}
and $X_A$ is the position of the bright fringe that lies at the origin when $u=w=0$. Inserting Eq.~\eqref{eq:P} and $u=w+d$ gives
\begin{equation}\label{eq:XA}
X_A=\frac{p_2u-p_1w}{p_2-p_1}=w+M_A\,d,
\qquad M_A=\frac{p_2}{p_2-p_1}.
\end{equation}
With the wafer at rest, moving the mask by $d$ moves the fringes by $M_Ad$ in the same direction. Since $M_A=P/p_1$, the fringes advance by one period when the mask advances by one of its own pitches.

Equation~\eqref{eq:XA} also contains $w$ with unit weight. Pair A alone therefore yields $d$ if the wafer position in the camera frame is known, and an error in that position, divided by $M_A$, becomes an error in $d$.

\subsection*{The swapped pair}

In pair B the grating of pitch $p_1$ is displaced by $w$ and that of pitch $p_2$ by $u$. Its intensity is Eq.~\eqref{eq:prod} with $u$ and $w$ interchanged. The steps above then give an image of the form \eqref{eq:image}, with the same period $P$ and a bright fringe at
\begin{equation}\label{eq:XB}
X_B=\frac{p_2w-p_1u}{p_2-p_1}=w+M_B\,d,
\qquad M_B=-\frac{p_1}{p_2-p_1}.
\end{equation}
Because $M_B$ is negative, these fringes move against the mask. Subtracting Eq.~\eqref{eq:XB} from Eq.~\eqref{eq:XA} gives the relative fringe shift,
\begin{equation}\label{eq:main}
\boxed{\;\Delta X=X_A-X_B=M\,d,\qquad M=\frac{p_1+p_2}{p_2-p_1}\;}
\end{equation}
The wafer position has cancelled. A common displacement of mask and wafer, or equivalently a shift of the camera, leaves $\Delta X$ unchanged, and at $d=0$ the two sets of fringes line up.

The magnification $M=M_A+|M_B|$ is twice the mean of the two single-pair magnitudes. Relative to each pair separately, the gain is
\begin{equation}\label{eq:gain}
\frac{M}{M_A}=2-\frac{\delta}{p_2},
\qquad
\frac{M}{|M_B|}=2+\frac{\delta}{p_1}.
\end{equation}
Both ratios tend to 2 as $\delta/p_1\to0$, which is the sense in which the swapped pair doubles the magnification.

\subsection*{Reading the mark: range and error}

We extract a fringe position from the Fourier coefficient of the image at frequency $1/P$. Writing the cosine in Eq.~\eqref{eq:image} as two exponentials, one term survives the integration over a period:
\begin{equation}\label{eq:C}
C_A=\frac1P\int_0^P\bar I_A(x)\,e^{-2\pi ix/P}\,dx=\frac{I_0}{16}\,e^{-2\pi iX_A/P}.
\end{equation}
The coefficient $C_B$ follows in the same way. With the star denoting the complex conjugate, the phase of $C_BC_A^*$ is $2\pi\Delta X/P=2\pi Md/P$, modulo $2\pi$. Taking the argument in $(-\pi,\pi]$, we define the reading
\begin{equation}\label{eq:read}
d_{\mathrm{read}}=\frac{D}{2\pi}\arg\left(C_BC_A^*\right),
\qquad D=\frac{P}{M}=\frac{p_1p_2}{p_1+p_2}.
\end{equation}
Misalignments that differ by $D$ give the same reading, and $d_{\mathrm{read}}=d$ within the range $|d|<D/2$.

Suppose that $X_A$ and $X_B$ are read with independent errors of zero mean and standard deviation $\sigma_X$, and that these errors do not carry the phase across $\pm\pi$. The variances add in the difference, so the misalignment has the standard deviation
\begin{equation}\label{eq:sigma}
\sigma_d=\frac{\sqrt2\,\sigma_X}{M}=\frac{D\,\sigma_\varphi}{\sqrt2\,\pi},
\end{equation}
where $\sigma_\varphi=2\pi\sigma_X/P$ is the error of each fringe phase. Pair A alone, with $w$ known, gives $\sigma_X/M_A$. As $\delta\to0$ at fixed $p_1$, the magnification $M$ diverges while $D$ tends to $p_1/2$. At fixed phase error, $\sigma_d$ therefore tends to a nonzero limit however close the pitches are made.

\subsection*{Gratings of sharp lines and spaces}

Now let $g(t)=1$ within $1/4$ of an integer and $g(t)=0$ elsewhere. Its Fourier coefficients are $c_0=1/2$ and
\begin{equation}\label{eq:cm}
c_m=\int_{-1/4}^{1/4}e^{-2\pi imt}\,dt=\frac{\sin(\pi m/2)}{\pi m},\qquad m\ne0.
\end{equation}
They vanish for even $m\neq0$, and $c_{-m}=c_m$. Take $p_1=N\delta$ and $p_2=(N+1)\delta$ with an integer $N\ge2$, so that $P=N(N+1)\delta$ is a common period of both gratings.

Multiplying the two Fourier series in Eq.~\eqref{eq:prod} gives terms $c_mc_n$ at the frequencies $m/p_1+n/p_2=[m(N+1)+nN]/P$. A term contributes to $C_A$ when $m(N+1)+nN=1$, that is, when $(m-1)(N+1)=-(n+1)N$. Since $N$ and $N+1$ are coprime, the solutions are
\begin{equation}\label{eq:mn}
m=1+Nk,\qquad n=-1-(N+1)k,
\end{equation}
with integer $k$. Such a term carries the phase $-2\pi(mu/p_1+nw/p_2)=-2\pi(X_A/P+kd/\delta)$. For odd $k$, one of $m$ and $n$ is even and nonzero, so the term vanishes. For $k=2j$, Eq.~\eqref{eq:cm} gives $c_mc_n=(-1)^ja_j/\pi^2$, where
\begin{equation}\label{eq:aj}
a_j=\frac{1}{(1+2Nj)\,[1+2(N+1)j]}>0.
\end{equation}
Summing over $j$, we obtain
\begin{equation}\label{eq:F}
C_A=\frac{I_0}{\pi^2}\,e^{-2\pi iX_A/P}\,F(d),
\qquad F(d)=\sum_{j=-\infty}^{\infty}(-1)^ja_j\,e^{-4\pi ijd/\delta}.
\end{equation}
The term $j=0$ equals 1 and reproduces the fringe position of the sinusoidal case. Interchanging $u$ and $w$ reverses $d$, so $C_B$ contains $F(-d)=F(d)^*$. As long as the total phase stays inside $(-\pi,\pi)$, Eq.~\eqref{eq:read} becomes
\begin{equation}\label{eq:bias}
d_{\mathrm{read}}=d-\frac{D}{\pi}\arg F(d).
\end{equation}

To bound the correction, note that for $j\ne0$ the two factors in the denominator of Eq.~\eqref{eq:aj} have magnitudes of at least $(2N-1)|j|$ and $(2N+1)|j|$. With $\sum_{j\ge1}j^{-2}=\pi^2/6$ this gives
\begin{equation}\label{eq:eta}
\mathrm{Re}\,F\ge1-\eta,\qquad \eta=\frac{\pi^2}{3\,(4N^2-1)}<1.
\end{equation}
In the imaginary part, the terms $j$ and $-j$ combine to $(-1)^j(a_{-j}-a_j)\sin(4\pi jd/\delta)$. For $j\ge1$,
\begin{equation}\label{eq:diff}
a_{-j}-a_j=\frac{4(2N+1)\,j}{(4N^2j^2-1)\,[4(N+1)^2j^2-1]}.
\end{equation}
Replacing each $-1$ in the denominator by $-j^2$ cannot decrease this fraction. Summing the resulting $j^{-3}$ series, with $\zeta$ the Riemann zeta function, gives
\begin{equation}\label{eq:kappa}
|\mathrm{Im}\,F|\le\kappa,\qquad \kappa=\frac{4\,\zeta(3)}{(2N-1)(2N+1)(2N+3)}.
\end{equation}
The reading of a line-and-space mark thus obeys
\begin{equation}\label{eq:bound}
|d_{\mathrm{read}}-d|\le\frac{D}{\pi}\arctan\frac{\kappa}{1-\eta}.
\end{equation}

\subsection*{Numerical illustration}

Take a contact aligner mark with $p_1=10\,\mu\mathrm{m}$ and $p_2=11\,\mu\mathrm{m}$, so that $N=10$. The fringe period is $P=110\,\mu\mathrm{m}$. The magnifications are $M_A=11$, $M_B=-10$ and $M=21$, a gain of 1.91 over pair A alone. The reading repeats after $D=5.24\,\mu\mathrm{m}$ and is unambiguous for $|d|<2.62\,\mu\mathrm{m}$.

Let the mask sit at $u=2.4\,\mu\mathrm{m}$ and the wafer at $w=2.0\,\mu\mathrm{m}$. The misalignment $d=400$~nm lies within this range. Equations~\eqref{eq:XA} and \eqref{eq:XB} put the bright fringes at $X_A=6.40\,\mu\mathrm{m}$ and $X_B=-2\,\mu\mathrm{m}$. Their separation is $\Delta X=8.40\,\mu\mathrm{m}$, a phase of 0.480~rad, and division by $M$ returns 400~nm. Pair A alone, read as though the wafer sat at the camera origin, would return $X_A/M_A=582$~nm.

For an assumed fringe-position error $\sigma_X=0.1\,\mu\mathrm{m}$, the model gives $\sigma_d=6.7$~nm, against 9.1~nm for pair A with $w$ known. If the gratings consist of sharp lines and spaces, Eq.~\eqref{eq:bias} gives $d_{\mathrm{read}}-d=-0.63$~nm at this misalignment. Equation~\eqref{eq:bound} limits the magnitude of this correction to 0.88~nm, which is smaller than the model's $\sigma_d$.